**Energy width of cold field emission: formula against the exact triangular barrier**

The program tests the zero-temperature full width at half maximum $\Delta E=d\ln2$, with $d=F/(2c\sqrt\phi)$ and $c=\sqrt{2m}/\hbar$, where $\phi$ is the work function and $F$ the field. It asserts that the barrier exponent and its slope agree with the defining integral, and that the sum over directions of the wave vector in the metal equals the integral over normal energy. It also asserts that the width formula agrees within 3 % with the Airy-function solution for four pairs of field and work function, and that the deviation shrinks roughly in proportion to the field. For $\phi=4.5$ eV and $F=4$ V/nm the output gives $d=0.184$ eV and $\Delta E=0.128$ eV, against 0.1256 eV from the exact barrier with a band depth of 10 eV. At the same field, the slope of the semiclassical barrier exponent at the Fermi level, taken without a prefactor, gives a width 4.6 % smaller with the image force and 1.5 % smaller with the curvature of a 100 nm tip. For the image force, the size and even the sign of the change in a full wave solution depend on the surface model and the band depth. With the linear exponent, a temperature of 300 K widens the distribution to 0.225 eV; with the image force and the unexpanded exponent, again without a prefactor, the width is 0.215 eV. The program asserts that temperature is the largest of the effects it sizes singly; Coulomb interactions in the beam and the real band structure are not computed.

## Program and output

```python
"""Zero-temperature energy width of cold field emission, triangular barrier.

Result under test: the total-energy distribution below the Fermi level is
exp(eps/d), d = F/(2 c sqrt(phi)), so its full width at half maximum (FWHM)
is d ln 2, to leading order in d/phi.
phi: work function (eV); F: field (V/nm); c = sqrt(2m)/hbar (1/(nm sqrt(eV)));
eps: total energy from the Fermi level (eV); G: barrier exponent;
h: barrier height seen by an electron (eV); band: Fermi energy above band bottom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import airy, expit

c = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
k_B = const.k / const.e                                   # eV/K
phi, F, band = 4.5, 4.0, 10.0
tip_radius, temperature = 100.0, 300.0


def decay_energy(field, work):
    return field / (2 * c * np.sqrt(work))


def exact_transmission(W, field, work):
    """Airy solution; W is the normal energy above the band bottom."""
    a = (c**2 * field) ** (1 / 3)
    k = c * np.sqrt(W)
    ai, aip, bi, bip = airy(a * (band + work - W) / field)
    g, dg = bi + 1j * ai, bip + 1j * aip       # outgoing wave far outside
    return 4 * a * k / np.pi / np.abs(k * g + 1j * a * dg) ** 2


nodes, weights = np.polynomial.legendre.leggauss(400)
theta = (nodes + 1) * np.pi / 4
theta_weights = weights * np.pi / 4


def flux_over_angles(eps, field, work):
    """Flux at one total energy, summed over directions of the wave vector."""
    E = band + eps
    D = exact_transmission(E * np.cos(theta) ** 2, field, work)
    return 2 * E * np.sum(theta_weights * np.cos(theta) * np.sin(theta) * D)


def exact_width(field, work):
    top = flux_over_angles(0.0, field, work)
    return brentq(lambda u: flux_over_angles(-u, field, work) / top - 0.5,
                  1e-6, 1.0, xtol=1e-12)


# Barrier exponent and its slope, from the defining integral
def triangular_exponent(h):
    return 2 * c * quad(lambda x: np.sqrt(max(h - F * x, 0.0)), 0, h / F)[0]


G = 4 * c * phi**1.5 / (3 * F)
d = decay_energy(F, phi)
width = d * np.log(2)
step = 0.01
assert abs(triangular_exponent(phi) / G - 1) < 1e-6
slope = (triangular_exponent(phi + step) - triangular_exponent(phi - step)) / (2 * step)
assert abs(slope * d - 1) < 1e-4

# Directional sum equals the plain integral over normal energy
for eps in (0.0, -0.3):
    E = band + eps
    plain = sum(quad(lambda W: exact_transmission(W, F, phi) * 1e6, lo, hi,
                     epsabs=0, epsrel=1e-9)[0]
                for lo, hi in ((E - 4, E - 1), (E - 1, E))) / 1e6
    # the part more than 4 eV below E is suppressed to less than exp(-20)
    assert abs(flux_over_angles(eps, F, phi) / plain - 1) < 1e-6

# Width law against the exact barrier solution, several fields and heights
for field, work in ((2.0, 4.5), (4.0, 4.5), (4.0, 6.0), (3.0, 3.5)):
    law = decay_energy(field, work) * np.log(2)
    assert abs(exact_width(field, work) / law - 1) < 0.03   # of order d/phi
width_exact = exact_width(F, phi)
deviation = width_exact / width - 1
deviation_low = exact_width(F / 4, phi) / (width / 4) - 1
# deviation linear in field: ratio near 1/4, with room for the next order
assert 0.15 < deviation_low / deviation < 0.35


# Neglected effects
gl_x, gl_w = np.polynomial.legendre.leggauss(40)
t_nodes, t_weights = gl_x * np.pi / 2, gl_w * np.pi / 2


def image_exponent(h):
    """Exponent for h - F x - coulomb/(4 x), between its turning points."""
    h = np.atleast_1d(np.asarray(h, dtype=float))[:, None]
    centre = h / (2 * F)
    half = np.sqrt(h**2 - F * coulomb) / (2 * F)
    x = centre + half * np.sin(t_nodes)
    return 2 * c * np.sum(t_weights * np.sqrt(F / x) * (half * np.cos(t_nodes)) ** 2, axis=1)


root = np.sqrt(phi**2 - F * coulomb)
direct = 2 * c * quad(lambda x: np.sqrt(max(phi - F * x - coulomb / (4 * x), 0.0)),
                      (phi - root) / (2 * F), (phi + root) / (2 * F))[0]
assert abs(image_exponent(phi)[0] / direct - 1) < 1e-5


def tip_exponent(h):
    """Exponent outside a sphere: the potential drop is F x/(1 + x/R)."""
    end = h / (F - h / tip_radius)
    return 2 * c * quad(lambda x: np.sqrt(max(h - F * x / (1 + x / tip_radius), 0.0)), 0, end)[0]


def slope_width(exponent):
    up, down = np.ravel(exponent(phi + step))[0], np.ravel(exponent(phi - step))[0]
    return np.log(2) * 2 * step / (up - down)


width_image = slope_width(image_exponent)
width_tip = slope_width(tip_exponent)

energy = np.arange(-4.0, 1.5, 2e-4)


def thermal_distribution(log_D, T):
    D = np.exp(log_D)
    supply = cumulative_trapezoid(D, energy, initial=0.0)
    return supply * expit(-energy / (k_B * T))


def grid_width(j):
    peak = int(np.argmax(j))
    half = j[peak] / 2
    low = np.interp(half, j[:peak + 1], energy[:peak + 1])
    high = np.interp(-half, -j[peak:], energy[peak:])
    return high - low, energy[peak]


cold_width, _ = grid_width(thermal_distribution(energy / d, 1.0))
assert abs(cold_width - width) < 1e-3          # 1 K widens it by about nine k_B T
width_hot, peak_hot = grid_width(thermal_distribution(energy / d, temperature))
log_D_image = -(image_exponent(phi - energy) - image_exponent(phi)[0])
width_both, peak_both = grid_width(thermal_distribution(log_D_image, temperature))

assert width_image < width and width_tip < width < width_hot
assert abs(width_hot - width) > max(abs(width_image - width), abs(width_tip - width),
                                    abs(width_exact - width))
assert abs(width - 0.13) < 0.005

print(f"work function phi = {phi:.1f} eV")
print(f"field F = {F:.1f} V/nm")
print(f"constant c = sqrt(2m)/hbar = {c:.4f} 1/(nm sqrt(eV))")
print(f"barrier length at Fermi level = {phi / F:.3f} nm")
print(f"barrier exponent G at Fermi level = {G:.2f} (no unit)")
print(f"decay energy d = {d:.4f} eV")
print(f"ln 2 = {np.log(2):.4f} (no unit)")
print(f"energy width d ln 2 (FWHM, T = 0) = {width:.4f} eV")
print(f"same width in meV = {1e3 * width:.1f} meV")
print(f"expansion ratio d/phi = {d / phi:.4f} (no unit)")
print(f"model band depth = {band:.1f} eV")
print(f"width, exact triangular barrier = {width_exact:.4f} eV")
print(f"its deviation from d ln 2 = {100 * deviation:.2f} %")
print(f"deviation at field {F / 4:.1f} V/nm = {100 * deviation_low:.2f} %")
print(f"width with image force, T = 0, from exponent slope = {width_image:.4f} eV")
print(f"change by image force, from exponent slope = {100 * (width_image / width - 1):.1f} %")
print(f"model tip radius = {tip_radius:.0f} nm")
print(f"width with tip curvature, T = 0 = {width_tip:.4f} eV")
print(f"change by tip curvature = {100 * (width_tip / width - 1):.1f} %")
print(f"temperature of use = {temperature:.0f} K")
print(f"thermal energy k_B T = {k_B * temperature:.4f} eV")
print(f"ratio k_B T/d = {k_B * temperature / d:.3f} (no unit)")
print(f"width at that temperature, linear exponent, no image force = {width_hot:.3f} eV")
print(f"change by temperature = {100 * (width_hot / width - 1):.0f} %")
print(f"peak position at that temperature = {peak_hot:.3f} eV")
print(f"width, image force and temperature, no prefactor = {width_both:.3f} eV")
print(f"peak position, image force and temperature = {peak_both:.3f} eV")
print("OK")
```

Running it gives:

```
work function phi = 4.5 eV
field F = 4.0 V/nm
constant c = sqrt(2m)/hbar = 5.1232 1/(nm sqrt(eV))
barrier length at Fermi level = 1.125 nm
barrier exponent G at Fermi level = 16.30 (no unit)
decay energy d = 0.1840 eV
ln 2 = 0.6931 (no unit)
energy width d ln 2 (FWHM, T = 0) = 0.1276 eV
same width in meV = 127.6 meV
expansion ratio d/phi = 0.0409 (no unit)
model band depth = 10.0 eV
width, exact triangular barrier = 0.1256 eV
its deviation from d ln 2 = -1.52 %
deviation at field 1.0 V/nm = -0.40 %
width with image force, T = 0, from exponent slope = 0.1217 eV
change by image force, from exponent slope = -4.6 %
model tip radius = 100 nm
width with tip curvature, T = 0 = 0.1256 eV
change by tip curvature = -1.5 %
temperature of use = 300 K
thermal energy k_B T = 0.0259 eV
ratio k_B T/d = 0.140 (no unit)
width at that temperature, linear exponent, no image force = 0.225 eV
change by temperature = 76 %
peak position at that temperature = -0.047 eV
width, image force and temperature, no prefactor = 0.215 eV
peak position, image force and temperature = -0.045 eV
OK
```
